# The surface-phonon resonance of a flat boundary between SiC and vacuum: test program

```python
"""Surface-phonon resonance of a flat SiC-vacuum boundary.

Result under test: eps(W) = -1 at W^2 = (e*L^2 + T^2)/(e + 1), where
T, L = transverse and longitudinal phonon wavenumbers (cm^-1),
e = high-frequency permittivity, W = surface-phonon wavenumber (cm^-1).
Also tested: uniqueness of the mode, its retarded shift at large in-plane
wavevector Q (divided by 2 pi, cm^-1), and its damped response with rate g.
Time convention exp(-i omega t); isotropic local one-phonon permittivity.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

T, L, e = 797.0, 970.0, 6.7
g = 5.0
strength = e * (L**2 / T**2 - 1)


def permittivity(w, damping=0.0):
    """Background plus one driven ionic oscillator."""
    return e + strength * T**2 / (T**2 - w**2 - 1j * damping * w)


# Closed formula against a root search on the oscillator permittivity.
W = np.sqrt((e * L**2 + T**2) / (e + 1))
W_root = brentq(lambda w: permittivity(w).real + 1, T + 0.01, L, xtol=1e-11)
assert abs(W - W_root) < 1e-7

# Sign and monotonicity of the permittivity, which make the root unique.
inside = permittivity(np.linspace(T + 0.01, L - 0.01, 4000)).real
below = permittivity(np.linspace(0, T - 0.01, 4000)).real
above = permittivity(np.linspace(L + 0.01, 5 * L, 4000)).real
assert np.all(inside < 0) and np.all(np.diff(inside) > 0)
assert np.all(below > 0) and np.all(above > 0)


# Electrostatic eigenproblem by linear finite elements, length unit 1/q.
# Vacuum lies at z > 0, SiC at z < 0; the potential vanishes at both ends.
def field_energy_matrices(n_sic, n_vac, depth=12.0):
    nodes = np.concatenate([np.linspace(-depth, 0, n_sic + 1),
                            np.linspace(0, depth, n_vac + 1)[1:]])
    sic = np.zeros((len(nodes), len(nodes)))
    vac = np.zeros_like(sic)
    for i, h in enumerate(np.diff(nodes)):
        element = (np.array([[1, -1], [-1, 1]]) / h
                   + h * np.array([[2, 1], [1, 2]]) / 6)
        target = sic if i < n_sic else vac
        target[i:i + 2, i:i + 2] += element
    return sic[1:-1, 1:-1], vac[1:-1, 1:-1]


A_sic, A_vac = field_energy_matrices(500, 300)
squares = eigh(e * L**2 * A_sic + T**2 * A_vac, e * A_sic + A_vac,
               eigvals_only=True)
modes = np.sqrt(squares)
surface_modes = modes[(modes > T + 1) & (modes < L - 1)]
n_transverse = int(np.sum(abs(modes - T) < 1e-3))
n_longitudinal = int(np.sum(abs(modes - L) < 1e-3))
assert len(surface_modes) == 1
assert n_transverse + n_longitudinal + 1 == len(modes)
# The unequal meshes shift the permittivity at the mode away from -1 by an
# amount of order (element length)^2 / 24.
assert abs(surface_modes[0] - W) < 0.01


# Retarded p-polarized surface mode from the full boundary condition.
def retarded_mode(Q):
    def mismatch(w):
        eps = permittivity(w).real
        return eps * np.sqrt(Q**2 - w**2) + np.sqrt(Q**2 - eps * w**2)
    return brentq(mismatch, T + 0.001, L - 1e-6, xtol=1e-10)


slope = 2 * W * (1 / (L**2 - W**2) + 1 / (W**2 - T**2))
step = 1e-3
slope_numeric = (permittivity(W + step).real
                 - permittivity(W - step).real) / (2 * step)
assert abs(slope / slope_numeric - 1) < 1e-6
ratios = (3, 10, 30)
retarded = {m: retarded_mode(m * W) for m in ratios}
shift_law = {m: 1 / (m**2 * slope) for m in ratios}
# The neglected terms are smaller by a factor of order (W/Q)^2.
for m in (10, 30):
    assert abs((W - retarded[m]) / shift_law[m] - 1) < 4 / m**2
assert retarded[3] < retarded[10] < retarded[30] < W


# Damped surface response: definition against its single-resonance form.
def response(w):
    eps = permittivity(w, g)
    return (eps - 1) / (eps + 1)


grid = np.linspace(600, 1200, 1201)
resonance_form = ((e - 1) / (e + 1) + 2 * (W**2 - T**2)
                  / ((e + 1) * (W**2 - grid**2 - 1j * g * grid)))
assert np.max(abs(response(grid) - resonance_form)) < 1e-9

search = minimize_scalar(lambda w: -response(w).imag, bounds=(W - 3, W + 3),
                         method="bounded", options={"xatol": 1e-9})
peak, height = search.x, -search.fun
half = lambda w: response(w).imag - height / 2
width = brentq(half, peak, peak + 4 * g) - brentq(half, peak - 4 * g, peak)
height_law = 2 * (W**2 - T**2) / ((e + 1) * g * W)
peak_shift_law = -g**2 / (8 * W)
assert abs((peak - W) - peak_shift_law) < 2e-5
assert abs(width - g) < 0.01
assert abs(height / height_law - 1) < 1e-4

# Conversions of the main result.
energy = const.h * const.c * W * 100
hartree = energy / const.physical_constants["Hartree energy"][0]
milli_ev = energy / const.e * 1000
wavelength = 1e4 / W

print(f"transverse phonon T = {T:.0f} cm^-1")
print(f"longitudinal phonon L = {L:.0f} cm^-1")
print(f"high-frequency permittivity e = {e:.1f}")
print(f"oscillator strength S = {strength:.4f}")
print(f"static permittivity = {permittivity(0.0).real:.4f}")
print(f"T^2 = {T**2:.0f} cm^-2")
print(f"L^2 = {L**2:.0f} cm^-2")
print(f"e L^2 + T^2 = {e * L**2 + T**2:.0f} cm^-2")
print(f"W^2 = {W**2:.1f} cm^-2")
print(f"W from formula = {W:.4f} cm^-1")
print(f"W from root search = {W_root:.4f} cm^-1")
for w in (940, 949, 950):
    print(f"permittivity at {w} cm^-1 = {permittivity(w).real:.4f}")
print(f"W from finite elements = {surface_modes[0]:.4f} cm^-1")
print(f"finite-element modes, total = {len(modes)}")
print(f"finite-element modes at T = {n_transverse}")
print(f"finite-element modes at L = {n_longitudinal}")
print(f"finite-element surface modes = {len(surface_modes)}")
print(f"slope of permittivity at W = {slope:.6f} cm")
for m in ratios:
    print(f"retarded mode at Q = {m} W: {retarded[m]:.4f} cm^-1")
    print(f"  lowering, computed = {W - retarded[m]:.5f} cm^-1")
    print(f"  lowering, large-Q law = {shift_law[m]:.5f} cm^-1")
print(f"chosen damping g = {g:.1f} cm^-1")
print(f"peak of Im r = {peak:.4f} cm^-1")
print(f"peak shift, computed = {peak - W:.5f} cm^-1")
print(f"peak shift, weak-damping law = {peak_shift_law:.5f} cm^-1")
print(f"full width at half maximum = {width:.4f} cm^-1")
print(f"peak height of Im r, computed = {height:.4f}")
print(f"peak height of Im r, law = {height_law:.4f}")
print(f"W as energy = {hartree:.7f} hartree")
print(f"W as energy = {milli_ev:.3f} meV")
print(f"vacuum wavelength at W = {wavelength:.4f} micrometre")
print("checks complete")
```

It prints:

```
transverse phonon T = 797 cm^-1
longitudinal phonon L = 970 cm^-1
high-frequency permittivity e = 6.7
oscillator strength S = 3.2243
static permittivity = 9.9243
T^2 = 635209 cm^-2
L^2 = 940900 cm^-2
e L^2 + T^2 = 6939239 cm^-2
W^2 = 901199.9 cm^-2
W from formula = 949.3155 cm^-1
W from root search = 949.3155 cm^-1
permittivity at 940 cm^-1 = -1.5456
permittivity at 949 cm^-1 = -1.0174
permittivity at 950 cm^-1 = -0.9625
W from finite elements = 949.3147 cm^-1
finite-element modes, total = 799
finite-element modes at T = 299
finite-element modes at L = 499
finite-element surface modes = 1
slope of permittivity at W = 0.054962 cm
retarded mode at Q = 3 W: 947.0865 cm^-1
  lowering, computed = 2.22896 cm^-1
  lowering, large-Q law = 2.02159 cm^-1
retarded mode at Q = 10 W: 949.1320 cm^-1
  lowering, computed = 0.18349 cm^-1
  lowering, large-Q law = 0.18194 cm^-1
retarded mode at Q = 30 W: 949.2952 cm^-1
  lowering, computed = 0.02023 cm^-1
  lowering, large-Q law = 0.02022 cm^-1
chosen damping g = 5.0 cm^-1
peak of Im r = 949.3122 cm^-1
peak shift, computed = -0.00329 cm^-1
peak shift, weak-damping law = -0.00329 cm^-1
full width at half maximum = 5.0000 cm^-1
peak height of Im r, computed = 14.5555
peak height of Im r, law = 14.5554
W as energy = 0.0043254 hartree
W as energy = 117.700 meV
vacuum wavelength at W = 10.5339 micrometre
checks complete
```
